# Zero-energy state of an odd random-hopping chain: two derivations: a numerical check

```python
"""
Result under test: an open chain with an odd number of sites, random
nearest-neighbour hoppings t_n and equal site energies (set to zero) has one
zero-energy state psi. It lives on odd sites, and for independent, identically
distributed hoppings the log ratio X_d = ln|psi(1+d)/psi(1)| has mean zero and
variance sigma^2 * d, where d is the even distance in bonds and
sigma^2 = Var ln|t|. States are obtained by diagonalizing H; the law is
evaluated from the hopping distribution by quadrature.
Example: a row of electron traps in an amorphous oxide, with lengths in nm and
energies in eV; kappa is the inverse decay length of a trap orbital.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(20417)


def chain_matrix(hops):
    """Hamiltonians for a batch of hopping lists, shape (chains, bonds)."""
    count, bonds = hops.shape
    h = np.zeros((count, bonds + 1, bonds + 1))
    i = np.arange(bonds)
    h[:, i, i + 1] = hops
    h[:, i + 1, i] = hops
    return h


def central_state(h):
    """Eigenvector with smallest |E|, that |E|, and the next smallest |E|."""
    energies, vectors = np.linalg.eigh(h)
    order = np.argsort(np.abs(energies), axis=1)
    rows = np.arange(len(h))
    state = vectors[rows, :, order[:, 0]]
    return (state, np.abs(energies[rows, order[:, 0]]),
            np.abs(energies[rows, order[:, 1]]))


def log_ratio(state):
    """ln|psi(odd site)/psi(1)| for all odd sites."""
    logs = np.log(np.abs(state[:, ::2]))
    return logs - logs[:, :1]


def product_formula(hops):
    """Log ratio predicted by the product of hopping ratios."""
    steps = np.log(np.abs(hops[:, ::2])) - np.log(np.abs(hops[:, 1::2]))
    return np.hstack([np.zeros((len(hops), 1)), np.cumsum(steps, axis=1)])


def spread_of_log(function, low, high):
    """Standard deviation of ln(function(x)) for x uniform on [low, high]."""
    width = high - low
    mean = quad(lambda x: np.log(function(x)), low, high)[0] / width
    var = quad(lambda x: (np.log(function(x)) - mean)**2, low, high)[0] / width
    return np.sqrt(var)


# ---- General law: 41 sites, |t| uniform on [0.5, 1.5], random signs ----
chains, bonds = 4000, 40
hops = rng.uniform(0.5, 1.5, (chains, bonds))
hops *= rng.choice([-1.0, 1.0], hops.shape)
state, e_zero, e_next = central_state(chain_matrix(hops))
assert e_zero.max() < 1e-12 and e_next.min() > 1e-8
assert np.abs(state[:, 1::2]).max() < 1e-8
x_log = log_ratio(state)
assert np.abs(x_log - product_formula(hops)).max() < 1e-6
signs = np.sign(state[:, 2] / state[:, 0])
assert np.all(signs == -np.sign(hops[:, 0] * hops[:, 1]))

even_hops = rng.uniform(0.5, 1.5, (1, 11))
det_even = np.linalg.det(chain_matrix(even_hops)[0])
assert np.isclose(abs(det_even), np.prod(even_hops[0, ::2]**2), rtol=1e-9)

sigma = spread_of_log(lambda t: t, 0.5, 1.5)
distances = np.array([2, 4, 10, 20, 40])
rms = np.array([np.std(x_log[:, d // 2]) for d in distances])
var_tol = 5 * np.sqrt(2 / chains)  # five sampling errors of a variance
assert np.all(np.abs(rms**2 / (sigma**2 * distances) - 1) < var_tol)
inner_var = np.var(x_log[:, 15] - x_log[:, 5])  # two sites inside the chain
assert abs(inner_var / (sigma**2 * 20) - 1) < var_tol
mean_err = sigma * np.sqrt(distances / chains)
means = np.array([x_log[:, d // 2].mean() for d in distances])
assert np.all(np.abs(means) < 5 * mean_err)
slope = np.polyfit(np.log(distances), np.log(rms), 1)[0]
assert abs(slope - 0.5) < 0.04
median_scaled = np.median(np.abs(x_log[:, 20])) / (sigma * np.sqrt(40))
assert abs(median_scaled - 0.6745) < 0.06

mean_ratio = np.exp(x_log[:, 5]).mean()
inverse_mean = quad(lambda t: 1 / t, 0.5, 1.5)[0]
mean_ratio_law = inverse_mean**5  # the mean of |t| is one
assert abs(mean_ratio - mean_ratio_law) < 0.16  # five sampling errors
median_ratio = np.median(np.exp(x_log[:, 5]))

uneven = rng.uniform(0.5, 1.5, (1000, bonds))
uneven[:, ::2] *= 1.2
drift = log_ratio(central_state(chain_matrix(uneven))[0])[:, 20].mean()
drift_law = 20 * np.log(1.2)
assert abs(drift - drift_law) < 5 * sigma * np.sqrt(40 / 1000)

print("GENERAL LAW: 41 sites, |t| uniform on 0.5 to 1.5 (units of mean)")
print(f"chains diagonalized: {chains}")
print(f"sigma = std of ln|t|: {sigma:.4f}")
for d, r in zip(distances, rms):
    print(f"d = {d:2d} bonds: rms X {r:.3f}, sigma*sqrt(d) "
          f"{sigma * np.sqrt(d):.3f}")
print(f"fitted power of distance: {slope:.3f}")
print(f"median |X|/(sigma sqrt d), d = 40: {median_scaled:.3f}")
print(f"mean |psi ratio|, d = 10: {mean_ratio:.3f}, law {mean_ratio_law:.3f}")
print(f"median |psi ratio|, d = 10: {median_ratio:.3f}")
print(f"odd bonds x1.2, mean X at d = 40: {drift:.3f}, law {drift_law:.3f}")

# ---- Example: eleven traps across an oxide film ----
depth, mass, spacing, half_width = 1.5, 0.15, 1.0, 0.2
trap_bonds = 10
hbar2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2


def kappa_of(mass_ratio):
    return np.sqrt(depth * mass_ratio / hbar2_2m0)


def hopping(r, mass_ratio=mass):
    k = kappa_of(mass_ratio)
    return 2 * depth * np.exp(-k * r) / (k * r)


def half_splitting(r):
    """Solved half-splitting of two zero-range wells a distance r apart."""
    k0 = kappa_of(mass)
    k_even = brentq(lambda k: k - k0 - np.exp(-k * r) / r, k0, k0 + 5)
    k_odd = brentq(lambda k: k - k0 + np.exp(-k * r) / r, 1e-6, k0)
    return hbar2_2m0 / mass * (k_even**2 - k_odd**2) / 2


assert abs(hopping(2.0) / half_splitting(2.0) - 1) < 5e-3
hop_error = hopping(spacing) / half_splitting(spacing) - 1
low, high = spacing - half_width, spacing + half_width
sigma_trap = spread_of_log(hopping, low, high)

gaps = rng.uniform(low, high, (chains, trap_bonds))
trap_h = chain_matrix(-hopping(gaps))
trap_state, _, trap_next = central_state(trap_h)
trap_x = log_ratio(trap_state)
trap_d = np.arange(2, trap_bonds + 1, 2)
trap_rms = trap_x[:, 1:].std(axis=0)
assert np.all(np.abs(trap_rms**2 / (sigma_trap**2 * trap_d) - 1) < var_tol)
end_rms = sigma_trap * np.sqrt(trap_bonds)
inside = np.mean(np.abs(trap_x[:, -1]) < end_rms)
assert abs(inside - 0.683) < 0.04

print("TRAP ROW (rough values for amorphous hafnium oxide)")
print(f"depth {depth} eV, mass {mass} m_e, traps {trap_bonds + 1}")
print(f"spacing {spacing} nm, uniform within +-{half_width} nm")
print(f"kappa: {kappa_of(mass):.3f} 1/nm")
print(f"hopping at mean spacing: {hopping(spacing):.4f} eV")
print(f"its error against solved two wells: {100 * hop_error:.2f} %")
print(f"sigma = std of ln t: {sigma_trap:.4f}")
for d, r in zip(trap_d, trap_rms):
    print(f"{d * spacing:4.1f} nm: rms X {r:.3f}, law "
          f"{sigma_trap * np.sqrt(d):.3f}")
print(f"one-rms amplitude factor at 10 nm: {np.exp(end_rms):.2f}")
print(f"one-rms density factor at 10 nm: {np.exp(2 * end_rms):.2f}")
print(f"share of chains within one rms: {inside:.3f}")

one_gaps = np.round(rng.uniform(low, high, (1, trap_bonds)), 2)
one_hops = hopping(one_gaps)
one_state, one_energy, _ = central_state(chain_matrix(-one_hops))
one_x = log_ratio(one_state)[0]
assert one_energy[0] < 1e-12
assert np.allclose(one_x, product_formula(one_hops)[0], atol=1e-8)
odd_amplitudes = one_state[0, ::2] * np.sign(one_state[0, 0])
print("ONE CHAIN")
print("spacings (nm):", " ".join(f"{v:.2f}" for v in one_gaps[0]))
print("hoppings (meV):", " ".join(f"{1e3 * v:.1f}" for v in one_hops[0]))
print("psi, odd sites:", " ".join(f"{v:.3f}" for v in odd_amplitudes))
print("X, odd sites:", " ".join(f"{v:.3f}" for v in one_x))

# ---- Sizes of neglected effects, for the same trap row ----
positions = np.hstack([np.zeros((chains, 1)), np.cumsum(gaps, axis=1)])
separation = np.abs(positions[:, :, None] - positions[:, None, :])
diagonal = np.eye(trap_bonds + 1, dtype=bool)
separation[:, diagonal] = 1.0  # placeholder, removed on the next lines
all_pairs = -hopping(separation)
all_pairs[:, diagonal] = 0.0


def surviving_weight(h):
    """Median over chains of the largest |<eigenstate|zero state>|^2."""
    vectors = np.linalg.eigh(h)[1]
    overlaps = np.einsum("cik,ci->ck", vectors, trap_state)**2
    return np.median(overlaps.max(axis=1))


def with_site_energies(values):
    h = trap_h.copy()
    h[:, diagonal] += values
    return h


assert surviving_weight(trap_h) > 1 - 1e-9
noise = rng.normal(size=positions.shape)
weight_pairs = surviving_weight(all_pairs)
weight_small = surviving_weight(with_site_energies(0.01 * noise))
weight_large = surviving_weight(with_site_energies(0.10 * noise))
centred = positions - positions.mean(axis=1, keepdims=True)
field = 1.0  # MV/cm
ev_per_nm = field * 1e8 * 1e-9
weight_field = surviving_weight(with_site_energies(ev_per_nm * centred))
assert weight_small > weight_large

shift_half = half_width / np.sqrt(2)  # keeps the same spacing variance
shifts = rng.uniform(-shift_half, shift_half, positions.shape)
linked_gaps = spacing + np.diff(shifts, axis=1)
linked_state = central_state(chain_matrix(-hopping(linked_gaps)))[0]
linked_rms = log_ratio(linked_state)[:, -1].std()
linked_law = sigma_trap * np.sqrt(2 * trap_bonds - 1)
assert abs(linked_rms / linked_law - 1) < 0.08  # sampling and curvature

thermal = const.k * 300 / const.e
relaxation, phonon = 0.5, 0.05  # eV, rough
huang_rhys = relaxation / phonon
factor = np.exp(-huang_rhys / np.tanh(phonon / (2 * thermal)))
levels = 200
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
displace = expm(np.sqrt(huang_rhys) * (lower.T - lower))
boltzmann = np.exp(-np.arange(levels) * phonon / thermal)
trace = np.sum(boltzmann * np.diag(displace)) / boltzmann.sum()
assert abs(trace**2 / factor - 1) < 1e-6  # one oscillator on each site

print("NEGLECTED EFFECTS (weight of zero state kept in one eigenstate)")
print(f"all-pair hopping: {weight_pairs:.3f}")
print(f"site spread 0.01 eV: {weight_small:.3f}")
print(f"site spread 0.10 eV: {weight_large:.3f}")
print(f"field {field} MV/cm ({ev_per_nm:.2f} eV/nm): {weight_field:.3f}")
print(f"median gap to next level: {np.median(trap_next):.4f} eV")
print(f"kT at 300 K: {thermal:.4f} eV")
print(f"linked spacings, rms X at 10 nm: {linked_rms:.3f}, "
      f"law {linked_law:.3f}")
for other in (0.10, 0.20):
    other_sigma = spread_of_log(lambda r: hopping(r, other), low, high)
    print(f"mass {other:.2f} m_e: rms X at 10 nm "
          f"{other_sigma * np.sqrt(trap_bonds):.3f}")
print(f"relaxation {relaxation} eV, phonon {phonon} eV: S = {huang_rhys:.1f}")
print(f"hopping factor from relaxation at 300 K: {factor:.2e}")
print(f"reduced hopping: {factor * hopping(spacing):.2e} eV")
print("finished without a failed check")
```

Running it gives:

```
GENERAL LAW: 41 sites, |t| uniform on 0.5 to 1.5 (units of mean)
chains diagonalized: 4000
sigma = std of ln|t|: 0.3079
d =  2 bonds: rms X 0.441, sigma*sqrt(d) 0.435
d =  4 bonds: rms X 0.617, sigma*sqrt(d) 0.616
d = 10 bonds: rms X 0.968, sigma*sqrt(d) 0.974
d = 20 bonds: rms X 1.385, sigma*sqrt(d) 1.377
d = 40 bonds: rms X 1.958, sigma*sqrt(d) 1.947
fitted power of distance: 0.499
median |X|/(sigma sqrt d), d = 40: 0.681
mean |psi ratio|, d = 10: 1.570, law 1.600
median |psi ratio|, d = 10: 0.981
odd bonds x1.2, mean X at d = 40: 3.647, law 3.646
TRAP ROW (rough values for amorphous hafnium oxide)
depth 1.5 eV, mass 0.15 m_e, traps 11
spacing 1.0 nm, uniform within +-0.2 nm
kappa: 2.430 1/nm
hopping at mean spacing: 0.1087 eV
its error against solved two wells: -0.86 %
sigma = std of ln t: 0.3971
 2.0 nm: rms X 0.566, law 0.562
 4.0 nm: rms X 0.797, law 0.794
 6.0 nm: rms X 0.969, law 0.973
 8.0 nm: rms X 1.109, law 1.123
10.0 nm: rms X 1.248, law 1.256
one-rms amplitude factor at 10 nm: 3.51
one-rms density factor at 10 nm: 12.32
share of chains within one rms: 0.686
ONE CHAIN
spacings (nm): 0.95 0.92 0.81 0.95 0.92 1.11 1.02 1.10 1.10 1.13
hoppings (meV): 129.2 143.5 212.9 129.2 143.5 74.9 101.5 77.5 77.5 70.1
psi, odd sites: 0.153 -0.138 0.227 -0.434 0.569 -0.628
X, odd sites: 0.000 -0.105 0.395 1.044 1.314 1.414
NEGLECTED EFFECTS (weight of zero state kept in one eigenstate)
all-pair hopping: 0.999
site spread 0.01 eV: 0.995
site spread 0.10 eV: 0.612
field 1.0 MV/cm (0.10 eV/nm): 0.344
median gap to next level: 0.0521 eV
kT at 300 K: 0.0259 eV
linked spacings, rms X at 10 nm: 1.743, law 1.731
mass 0.10 m_e: rms X at 10 nm 1.093
mass 0.20 m_e: rms X at 10 nm 1.393
relaxation 0.5 eV, phonon 0.05 eV: S = 10.0
hopping factor from relaxation at 300 K: 1.55e-06
reduced hopping: 1.68e-07 eV
finished without a failed check
```
